# Why the interface dangling-bond linewidth grows with microwave frequency: test program

```python
"""
Result under test: for a silicon dangling bond at the (111)Si/SiO2 interface,
bond-angle strain spreads g and gives a field width proportional to microwave
frequency. Unresolved 29Si hyperfine shifts give a constant distribution.
The two convolve: variances add, and Fourier transforms multiply,
    F_nu(tau) = K(tau) * G(nu*tau),
so lines at two frequencies yield G and K without an assumed line shape.

Symbols: alpha = angle between dangling-bond axis and back bonds;
a2, b2 = s and p shares of the dangling orbital; zeta = spin-orbit constant;
gap_v, gap_c = distances to filled bonding and empty antibonding levels;
c2, d2 = central-atom shares of those levels; theta = field-to-axis angle;
tau = Fourier variable conjugate to field. Energies in eV, fields in mT,
frequencies in GHz, angles in radians unless a name says degrees.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

G_FREE = abs(const.physical_constants["electron g factor"][0])
MU_B = const.physical_constants["Bohr magneton"][0]
MUB_GHZ_MT = MU_B / const.h * 1e-12          # Bohr magneton / h, GHz per mT

# Round model parameters
zeta, sp_gap = 0.018, 7.0
gap_v, gap_c, c2 = 2.0, 3.0, 0.65
d2 = 1 - c2
alpha0, sigma_alpha = np.radians(105.0), np.radians(1.0)
abundance = 0.047
shells = [(3, 1.5), (6, 0.3)]                # number of sites, splitting in mT
residual = 0.05                            # residual Gaussian rms width, mT
freqs = [9.5, 20.0, 34.0]
RIGHT = np.pi / 2


def s_share(alpha):
    return 2 / np.tan(alpha) ** 2


# Orbital angular momentum of p orbitals and spin 1/2
L_P = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L_P[i, j, k], L_P[i, k, j] = -1j, 1j
SPIN = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2


def g_value(alpha, theta=RIGHT, so=zeta):
    """g of the dangling-bond Kramers doublet by diagonalization."""
    a2 = s_share(alpha)
    level = -sp_gap * (a2 - s_share(alpha0))
    T = np.zeros((3, 5))
    T[2, 0] = np.sqrt(1 - a2)
    T[0, 1] = T[1, 2] = np.sqrt(c2)
    T[0, 3] = T[1, 4] = np.sqrt(d2)
    L = np.array([T.T @ m @ T for m in L_P])
    H = np.kron(np.diag([level, -gap_v, -gap_v, gap_c, gap_c]), np.eye(2))
    H = H + so * sum(np.kron(L[i], SPIN[i]) for i in range(3))
    V = np.linalg.eigh(H)[1][:, 4:6]
    n = (np.sin(theta), 0.0, np.cos(theta))
    Z = sum(n[i] * (np.kron(L[i], np.eye(2))
                    + G_FREE * np.kron(np.eye(5), SPIN[i])) for i in range(3))
    return np.ptp(np.linalg.eigvalsh(V.conj().T @ Z @ V))


def strain_slope(theta=RIGHT, so=zeta, h=1e-3):
    return (g_value(alpha0 + h, theta, so)
            - g_value(alpha0 - h, theta, so)) / (2 * h)


# --- s share from explicitly constructed orthogonal hybrids ---
for alpha in np.radians([98.0, 105.0, 109.4712206]):
    cos_pair = np.cos(alpha) ** 2 - np.sin(alpha) ** 2 / 2
    q = -cos_pair / (1 - cos_pair)
    back = np.array([[np.sqrt(q),
                      np.sqrt(1 - q) * np.sin(alpha) * np.cos(f),
                      np.sqrt(1 - q) * np.sin(alpha) * np.sin(f),
                      np.sqrt(1 - q) * np.cos(alpha)]
                     for f in 2 * np.pi * np.arange(3) / 3])
    assert np.allclose(back @ back.T, np.eye(3), atol=1e-12)
    dangling = np.linalg.svd(back)[2][3]
    assert abs(dangling[0] ** 2 - s_share(alpha)) < 1e-10

# --- perturbation formulas against diagonalization at weak coupling ---
a2 = s_share(alpha0)
b2 = 1 - a2
Q = c2 / gap_v - d2 / gap_c
da2 = -4 / np.tan(alpha0) / np.sin(alpha0) ** 2
shift_formula = 2 * zeta * b2 * Q
slope_formula = 2 * zeta * da2 * (
    b2 * sp_gap * (c2 / gap_v**2 + d2 / gap_c**2) - Q)
weak = zeta / 100
assert abs((g_value(alpha0, so=weak) - G_FREE) * 100 / shift_formula - 1) < 2e-3
assert abs(strain_slope(so=weak) * 100 / slope_formula - 1) < 2e-3
assert abs(strain_slope(so=0.0)) < 1e-10     # no spin-orbit, no g strain

g_perp, g_par = g_value(alpha0), g_value(alpha0, 0.0)
slope_perp, slope_par = strain_slope(), strain_slope(0.0)
assert abs(slope_par / slope_perp) < 0.05

# --- angular dependence, strain and tilt ---
theta = np.pi / 4
g45 = g_value(alpha0, theta)
assert abs(g45 - np.sqrt((g_par**2 + g_perp**2) / 2)) < 1e-9
slope45 = strain_slope(theta)
assert abs(slope45 / (slope_perp * np.sin(theta) ** 2) - 1) < 0.05
h = 1e-3
tilt45 = (g_value(alpha0, theta + h) - g_value(alpha0, theta - h)) / (2 * h)
tilt_formula = (g_perp**2 - g_par**2) * np.sin(theta) * np.cos(theta) / g45
assert abs(tilt45 / tilt_formula - 1) < 1e-4
tilt90 = (g_value(alpha0, RIGHT + h) - g_value(alpha0, RIGHT - h)) / (2 * h)
assert abs(tilt90) < 1e-8

# --- ensemble of bond angles and nuclear configurations ---
z = np.linspace(-5, 5, 201)
weights = np.exp(-z**2 / 2)
weights /= weights.sum()
g_nodes = np.array([g_value(alpha0 + sigma_alpha * t) for t in z])
sigma_g = np.sqrt(weights @ (g_nodes - weights @ g_nodes) ** 2)
# Nonlinearity of g(alpha) and higher spin-orbit orders limit the linear formula.
assert abs(sigma_g / (slope_formula * sigma_alpha) - 1) < 0.08

offsets, probs = np.array([0.0]), np.array([1.0])
for count, split in shells:
    shell = np.array([1.0])
    for _ in range(count):
        shell = np.convolve(shell, [abundance / 2, 1 - abundance, abundance / 2])
    steps = (np.arange(2 * count + 1) - count) * split / 2
    offsets = (offsets[:, None] + steps).ravel()
    probs = (probs[:, None] * shell).ravel()

x = np.linspace(-8, 8, 1601)
dx = x[1] - x[0]


def field_shifts(nu):
    return nu / MUB_GHZ_MT * (1 / g_nodes - 1 / g_perp)


def spectrum(nu):
    """Absorption and its field derivative, by explicit summation."""
    S, D = np.zeros_like(x), np.zeros_like(x)
    for shift, weight in zip(field_shifts(nu), weights):
        u = (x[:, None] - shift - offsets) / residual
        e = np.exp(-u**2 / 2)
        S += weight * (e @ probs)
        D -= weight * ((u * e) @ probs) / residual
    norm = residual * np.sqrt(2 * np.pi)
    return S / norm, D / norm


def extremum(y, i):
    return x[i] + dx * (y[i - 1] - y[i + 1]) / (
        2 * (y[i - 1] - 2 * y[i] + y[i + 1]))


def pp_width(D):
    return abs(extremum(D, np.argmax(D)) - extremum(D, np.argmin(D)))


def variance(S):
    mean = (x @ S) / S.sum()
    return ((x - mean) ** 2 @ S) / S.sum()


assert abs(pp_width(-x * np.exp(-x**2 / (2 * 0.3**2))) - 0.6) < 1e-3

lines = {nu: spectrum(nu) for nu in [0.0] + freqs}
widths = {nu: pp_width(lines[nu][1]) for nu in lines}
var_const = residual**2 + sum(n * abundance * a**2 / 4 for n, a in shells)
strain_rms = {}
for nu in freqs:
    shifts = field_shifts(nu)
    var_strain = weights @ (shifts - weights @ shifts) ** 2
    strain_rms[nu] = np.sqrt(var_strain)
    assert abs(variance(lines[nu][0]) / (var_const + var_strain) - 1) < 1e-5
    linear_rms = nu / (MUB_GHZ_MT * g_perp) * sigma_g / g_perp
    assert abs(strain_rms[nu] / linear_rms - 1) < 0.01

# --- addition rules for pure shapes, by direct convolution ---
w1, w2 = 0.3, 0.5


def convolved(f, y):
    return quad(lambda t: f(t, w1) * f(y - t, w2), -np.inf, np.inf)[0]


def lorentz(t, w):
    return 1 / (1 + (t / w) ** 2)


def gauss(t, w):
    return np.exp(-np.log(2) * (t / w) ** 2)


assert abs(convolved(lorentz, w1 + w2) / convolved(lorentz, 0) - 0.5) < 1e-6
assert abs(convolved(gauss, np.hypot(w1, w2)) / convolved(gauss, 0) - 0.5) < 1e-6

# --- shape-free separation from the lowest and highest frequency ---
low, high = freqs[0], freqs[-1]
ratio = low / high


def fourier(nu, tau):
    return dx * np.sum(lines[nu][0] * np.exp(1j * tau * x))


def strain_factor(tau):
    """Strain part of the transform at the high frequency."""
    value = 1.0
    for n in range(14):
        t = tau * ratio**n
        value = value * fourier(high, t) / fourier(low, t)
    return value


def constant_factor(tau):
    return fourier(low, tau) / strain_factor(ratio * tau)


def constant_formula(tau):
    value = np.exp(-(residual * tau) ** 2 / 2)
    for n, a in shells:
        value *= (1 - abundance + abundance * np.cos(a * tau / 2)) ** n
    return value


for tau in (0.5, 2.0, 4.0):
    direct = weights @ np.exp(1j * tau * field_shifts(high))
    assert abs(strain_factor(tau) - direct) < 1e-6
    assert abs(constant_factor(tau) - constant_formula(tau)) < 1e-6
    from_derivative = 1j / tau * dx * np.sum(
        lines[high][1] * np.exp(1j * tau * x))
    assert abs(from_derivative - fourier(high, tau)) < 1e-6

to_g = MUB_GHZ_MT * g_perp**2                # field rms per GHz -> g spread
tau_use = 2.0


def g_from_ratio(F_low, F_high):
    diff = 2 * np.log(abs(F_low) / abs(F_high)) / tau_use**2
    return to_g * np.sqrt(diff / (high**2 - low**2))


g_fourier = g_from_ratio(fourier(low, tau_use), fourier(high, tau_use))
assert abs(g_fourier / sigma_g - 1) < 0.05
rng = np.random.default_rng(7)
phase = np.exp(1j * tau_use * x)
noisy = []
for nu in (low, high):
    S = lines[nu][0]
    data = S + 0.01 * S.max() * rng.standard_normal((200, x.size))
    noisy.append((data @ phase) / data.sum(axis=1))
g_scatter = np.std(g_from_ratio(*noisy))

# --- the two usual peak-to-peak separations ---
lin_slope = (widths[high] - widths[low]) / (high - low)
lin_const = widths[low] - lin_slope * low
g_linear = lin_slope / 2 * to_g
quad_slope2 = (widths[high]**2 - widths[low]**2) / (high**2 - low**2)
quad_const2 = widths[low]**2 - quad_slope2 * low**2
g_quad = np.sqrt(quad_slope2) / 2 * to_g
assert abs(lin_const / widths[0.0] - 1) > 0.2

# --- scales of neglected effects ---
# The dipolar value is one neighbour's field at the mean spacing, not a line
# width. A random planar layer at this density would raise the constant
# peak-to-peak width from about 0.10 mT to 0.12-0.14 mT.
density_cm2 = 5e12
distance = 1 / np.sqrt(density_cm2 * 1e4)
dipolar = const.mu_0 / (4 * np.pi) * g_perp * MU_B / distance**3 * 1e3
B_low = low / (MUB_GHZ_MT * g_perp)
a_max = shells[0][1]
second_order = a_max**2 / (4 * B_low)
level_rms = sp_gap * da2 * sigma_alpha
hf_strain = a_max / 2 * da2 * sigma_alpha / b2
half_gap = (gap_v + gap_c) / 2
g_per_gap = 2 * zeta * b2 * abs(c2 / gap_v**2 - d2 / gap_c**2)
stiffening = g_per_gap * half_gap * abs(1 / np.tan(alpha0)) * sigma_alpha
rhombic = g_per_gap * half_gap * sigma_alpha

print(f"spin-orbit {zeta} eV, s-p gap {sp_gap} eV")
print(f"gaps: bonding {gap_v} eV, antibonding {gap_c} eV")
print(f"central shares: bonding {c2:.2f}, antibonding {d2:.2f}")
print(f"bond angle {np.degrees(alpha0):.1f} deg, "
      f"rms spread {np.degrees(sigma_alpha):.1f} deg")
print(f"s share {a2:.4f}, p share {b2:.4f}")
print(f"ds-share/dalpha {da2:.4f} per rad")
print(f"rms level spread {level_rms:.4f} eV")
print(f"free-electron g {G_FREE:.6f}")
print(f"g perpendicular {g_perp:.6f}, parallel {g_par:.6f}")
print(f"g_perp - g_free: formula {shift_formula:.6f}, "
      f"diagonalized {g_perp - G_FREE:.6f}")
print(f"dg_perp/dalpha: formula {slope_formula:.5f}, "
      f"diagonalized {slope_perp:.5f} per rad")
print(f"dg_par/dalpha {slope_par:.6f} per rad")
print(f"g spread: linear formula {slope_formula * sigma_alpha:.6f}, "
      f"ensemble {sigma_g:.6f}")
print(f"29Si abundance {abundance}")
for n, a in shells:
    print(f"hyperfine shell: {n} sites, splitting {a} mT")
print(f"residual rms width {residual} mT")
print(f"constant part: variance {var_const:.5f} mT^2, "
      f"rms {np.sqrt(var_const):.4f} mT")
print(f"constant part: peak-to-peak {widths[0.0]:.4f} mT")
for nu in freqs:
    print(f"{nu:.1f} GHz: field {nu / (MUB_GHZ_MT * g_perp):.2f} mT, "
          f"strain rms {strain_rms[nu]:.4f} mT")
    print(f"   total rms {np.sqrt(variance(lines[nu][0])):.4f} mT, "
          f"peak-to-peak {widths[nu]:.4f} mT")
print(f"equal-variance frequency {np.sqrt(var_const) * to_g / sigma_g:.2f} GHz")
print(f"separations use {low} and {high} GHz")
print(f"linear: g spread {g_linear:.6f}, constant {lin_const:.4f} mT")
print(f"quadrature: g spread {g_quad:.6f}, "
      f"constant squared {quad_const2:.5f} mT^2")
print(f"true constant peak-to-peak squared {widths[0.0]**2:.5f} mT^2")
print(f"Fourier: g spread {g_fourier:.6f} at tau {tau_use} per mT")
print(f"Fourier g scatter, 1% absorption noise per point {g_scatter:.6f}")
print(f"noise model: field step {dx:.3f} mT, {x.size} points")
print(f"K at tau {tau_use} per mT: recovered "
      f"{constant_factor(tau_use).real:.6f}, "
      f"formula {constant_formula(tau_use):.6f}")
print(f"45 deg: g spread from strain {abs(slope45) * sigma_alpha:.6f}")
print(f"45 deg: g spread from 1 deg tilt {abs(tilt45) * np.radians(1):.6f}")
print(f"90 deg: g change from 1 deg tilt "
      f"{g_value(alpha0, RIGHT + np.radians(1)) - g_perp:.2e}")
print(f"neglected dipolar field, one neighbour at mean spacing: {dipolar:.4f} mT "
      f"at {density_cm2:.0e} cm^-2")
print(f"neglected second-order hyperfine {second_order:.5f} mT at {low} GHz")
print(f"neglected hyperfine strain, p-share change only: {hf_strain:.4f} mT")
print(f"neglected back-bond stiffening at fixed central shares, g {stiffening:.6f}")
print(f"neglected low-symmetry strain at fixed central shares, g {rhombic:.6f}")
print("success")
```

It prints:

```
spin-orbit 0.018 eV, s-p gap 7.0 eV
gaps: bonding 2.0 eV, antibonding 3.0 eV
central shares: bonding 0.65, antibonding 0.35
bond angle 105.0 deg, rms spread 1.0 deg
s share 0.1436, p share 0.8564
ds-share/dalpha 1.1487 per rad
rms level spread 0.1403 eV
free-electron g 2.002319
g perpendicular 2.008674, parallel 2.002220
g_perp - g_free: formula 0.006423, diagonalized 0.006355
dg_perp/dalpha: formula 0.04131, diagonalized 0.04091 per rad
dg_par/dalpha -0.000285 per rad
g spread: linear formula 0.000721, ensemble 0.000733
29Si abundance 0.047
hyperfine shell: 3 sites, splitting 1.5 mT
hyperfine shell: 6 sites, splitting 0.3 mT
residual rms width 0.05 mT
constant part: variance 0.08816 mT^2, rms 0.2969 mT
constant part: peak-to-peak 0.0958 mT
9.5 GHz: field 337.91 mT, strain rms 0.1232 mT
   total rms 0.3215 mT, peak-to-peak 0.2750 mT
20.0 GHz: field 711.39 mT, strain rms 0.2595 mT
   total rms 0.3943 mT, peak-to-peak 0.5037 mT
34.0 GHz: field 1209.37 mT, strain rms 0.4411 mT
   total rms 0.5317 mT, peak-to-peak 0.8607 mT
equal-variance frequency 22.88 GHz
separations use 9.5 and 34.0 GHz
linear: g spread 0.000675, constant 0.0479 mT
quadrature: g spread 0.000705, constant squared 0.01931 mT^2
true constant peak-to-peak squared 0.00918 mT^2
Fourier: g spread 0.000722 at tau 2.0 per mT
Fourier g scatter, 1% absorption noise per point 0.000014
noise model: field step 0.010 mT, 1601 points
K at tau 2.0 per mT: recovered 0.859348, formula 0.859348
45 deg: g spread from strain 0.000355
45 deg: g spread from 1 deg tilt 0.000113
90 deg: g change from 1 deg tilt -1.96e-06
neglected dipolar field, one neighbour at mean spacing: 0.0208 mT at 5e+12 cm^-2
neglected second-order hyperfine 0.00166 mT at 9.5 GHz
neglected hyperfine strain, p-share change only: 0.0176 mT
neglected back-bond stiffening at fixed central shares, g 0.000045
neglected low-symmetry strain at fixed central shares, g 0.000166
success
```
